# How Many Ions Lie at the Ends of an Arcsine Energy Distribution

## Problem

A wafer coated with a conducting copper film faces a plasma that contains Cu$^+$ ions. The potential drop from the bulk plasma to the film is

$$V(t)=V_0+V_1\sin\omega t,\qquad 0<V_1<V_0 ,$$

with $V_0=60$ V, $V_1=40$ V and a frequency of 400 kHz. The ions start at rest in the bulk plasma, reach the film without collisions, and arrive at a steady rate. Each ion crosses the sheath, the thin layer holding most of the potential drop, in a small part of a period.

(a) Find the normalized distribution $f(E)$ of ion energies at the film, and show that it is infinite at both ends of its range.

(b) What fraction of the ions lies in the lowest five percent of the energy range, and what fraction in the highest five percent?

(c) How can an infinitely high peak hold a finite number of ions? Compare an end band with a band of equal width at the centre of the range.

(d) Estimate how finite crossing time, energy blur, a distorted voltage and other neglected effects change the answer to (b).

"Five percent" refers to the width of the energy range, not to the number of ions or to the maximum energy.

## Solution

### (a) From voltage to energy distribution

A singly charged ion that crosses quickly sees an almost constant voltage and gains the energy $eV$ belonging to that moment. With the phase $\phi=\omega t$,

$$E=E_0+A\sin\phi,\qquad E_0=eV_0,\quad A=eV_1 .$$

The ends of the range and its width are

$$E_{\min}=E_0-A,\qquad E_{\max}=E_0+A,\qquad W=E_{\max}-E_{\min}=2A .$$

Because the arrival rate is steady, the fraction of ions arriving in a phase interval $d\phi$ is $d\phi/2\pi$. Each energy inside the range occurs twice per cycle, once while the voltage rises and once while it falls. Both passages have the same $|dE/d\phi|$, so

$$f(E)\,dE=2\,\frac{1}{2\pi}\,\frac{dE}{|dE/d\phi|},\qquad f(E)=\frac{1}{\pi\,|dE/d\phi|}.$$

The derivative follows from $\sin\phi=(E-E_0)/A$:

$$\left|\frac{dE}{d\phi}\right|=A|\cos\phi|=\sqrt{A^2-(E-E_0)^2}.$$

The expression under the root is a difference of squares:

$$A^2-(E-E_0)^2=(A+E-E_0)(A-E+E_0)=(E-E_{\min})(E_{\max}-E).$$

Therefore

$$f(E)=\frac{1}{\pi\sqrt{(E-E_{\min})(E_{\max}-E)}},\qquad E_{\min}<E<E_{\max}.$$

One factor under the root vanishes at each end, so $f$ grows without limit there. These are the energies at which the voltage turns round. Near a turning point the voltage changes slowly, and many ions arrive with nearly the same energy.

### (b) Counting the ions in the end bands

Let $F(x)$ be the fraction of ions in the lowest part $xW$ of the range, with $0\le x\le1$:

$$F(x)=\int_{E_{\min}}^{E_{\min}+xW} f(E)\,dE .$$

The integrand is infinite at the lower limit. A substitution removes this difficulty:

$$E=E_{\min}+W\sin^2\theta,\qquad 0\le\theta\le\pi/2 .$$

Then $E-E_{\min}=W\sin^2\theta$ and $E_{\max}-E=W(1-\sin^2\theta)=W\cos^2\theta$. The root and the differential become

$$\sqrt{(E-E_{\min})(E_{\max}-E)}=W\sin\theta\cos\theta,\qquad dE=2W\sin\theta\cos\theta\,d\theta .$$

The factor that vanishes in the denominator also stands in $dE$, and the two cancel:

$$f(E)\,dE=\frac{2W\sin\theta\cos\theta}{\pi W\sin\theta\cos\theta}\,d\theta=\frac{2}{\pi}\,d\theta .$$

The lower limit is $\theta=0$. At the upper limit $W\sin^2\theta=xW$, so $\theta=\arcsin\sqrt{x}$. Hence

$$F(x)=\frac{2}{\pi}\arcsin\sqrt{x}.$$

For the whole range, $F(1)=(2/\pi)(\pi/2)=1$, so the distribution is normalized. For $x=0.05$,

$$\sqrt{0.05}=0.223607,\qquad \arcsin(0.223607)=0.225513,$$

$$F(0.05)=\frac{2}{\pi}\times0.225513=0.1436 .$$

The fraction in the highest part $xW$ is $1-F(1-x)$. Since $\arcsin\sqrt{1-x}=\pi/2-\arcsin\sqrt{x}$,

$$1-F(1-x)=1-\frac{2}{\pi}\left(\frac{\pi}{2}-\arcsin\sqrt{x}\right)=F(x).$$

**Each end band holds about 14.4 percent of the ions.** Together they hold 28.7 percent, and the remaining 71.3 percent lie in the middle nine tenths of the range.

In the example the range runs from 20 to 100 eV and $W=80$ eV. Five percent of this width is 4 eV, so the bands are 20–24 eV and 96–100 eV. Counting one million evenly spaced phases directly from $E_0+A\sin\phi$ gives 14.3566 percent in each band, in agreement with the formula. The fraction depends on neither $V_0$ nor $V_1$, because both have dropped out of $F(x)$.

### (c) Infinite height, finite area

Let $u=E-E_{\min}$ be small compared with $W$. Then $E_{\max}-E\approx W$, and

$$f\approx\frac{1}{\pi\sqrt{Wu}},\qquad \int_0^{xW}\frac{du}{\pi\sqrt{Wu}}=\frac{2\sqrt{xW}}{\pi\sqrt W}=\frac{2}{\pi}\sqrt{x}.$$

The height diverges, but the area next to the edge tends to zero as the band becomes narrower. No finite group of ions sits at the end energy itself. For $x=0.05$ this edge estimate gives 14.2 percent, less than one percent below the full value in relative terms.

The square root also has a direct meaning in time. Near the minimum, at a small phase distance $\delta$ from it, the energy is $E\approx E_{\min}+A\delta^2/2$. The energy stays within $xW=2xA$ of the minimum while $|\delta|\le2\sqrt{x}$. This is a phase interval of length $4\sqrt{x}$ out of $2\pi$, or the fraction $(2/\pi)\sqrt{x}$ found above. A band four times as wide therefore takes about twice the time and holds about twice the ions. The phase count shows this: the lowest 0.1 percent of the range holds 2.01 percent of the ions, and the lowest 0.4 percent holds 4.03 percent.

The exponent of the divergence matters. For a density proportional to $u^{-p}$ with $p<1$,

$$\int_0^b u^{-p}\,du=\frac{b^{1-p}}{1-p},$$

which is finite. Here $p=1/2$. For $p\ge1$ the area next to $u=0$ would be infinite, and no normalized distribution could have such an edge.

A central band of width $xW=2xA$ satisfies $|E-E_0|\le xA$, or $|\sin\phi|\le x$. In one cycle this condition holds in two phase intervals, each of length $2\arcsin x$, so the fraction is

$$\frac{4\arcsin x}{2\pi}=\frac{2}{\pi}\arcsin x .$$

For $x=0.05$ it is 3.18 percent. An end band thus holds 4.5 times as many ions as the central band of equal width. It holds 2.9 times as many as it would if the ions were spread evenly over the range. The end peaks are strong, yet most ions lie outside these two bands.

### (d) How far the ideal result can be trusted

**Crossing time.** The sheath thickness $s$ sets the crossing time. Let $\psi(x)$ now be the potential drop at distance $x$ from the sheath edge, $M$ the ion mass, $J$ the ion current density and $\varepsilon_0$ the vacuum permittivity. If electrons and the small entry speed are neglected in the space charge, the ion speed is $\sqrt{2e\psi/M}$ and Poisson's equation reads

$$\psi''=\frac{J}{\varepsilon_0}\sqrt{\frac{M}{2e}}\;\psi^{-1/2}.$$

Multiply by $\psi'$ and integrate from the edge, where $\psi=\psi'=0$:

$$\frac{\psi'^2}{2}=\frac{2J}{\varepsilon_0}\sqrt{\frac{M}{2e}}\;\psi^{1/2}.$$

Take the root, separate the variables and integrate up to the full sheath drop $V_s$. This gives

$$\frac43V_s^{3/4}=2\left(\frac{J}{\varepsilon_0}\right)^{1/2}\left(\frac{M}{2e}\right)^{1/4}s,
\qquad
s^2=\frac{4\varepsilon_0}{9J}\sqrt{\frac{2e}{M}}\;V_s^{3/2},$$

which is the Child law.

Take an electron temperature $T_e=3$ eV and a sheath-edge density $n_s=5\times10^{11}$ cm$^{-3}$, with Cu$^+$ as the only ion. The ions enter at the Bohm speed $u_B=\sqrt{k_BT_e/M}$, where $k_BT_e$ is the 3 eV above, so $J=en_su_B$. Their entry energy $Mu_B^2/2$ is 1.5 eV. It is gained before the sheath, which leaves $V_s=58.5$ V at the mean voltage. The thickness is then 134 µm. This is a low estimate, for two reasons. The entry speed keeps the ion density finite at the sheath edge, which alone raises the thickness to 165 µm, and electrons near the edge cancel part of the ion charge. With Boltzmann electrons and the entry speed included, the distance to the film is 184 µm from the point where the potential has dropped by 3 V, and 238 µm from the point where it has dropped by 0.9 V. The crossing then takes about 26 to 43 ns, still less than 2 percent of a period at 400 kHz.

Ion motion was integrated through a sheath of this fixed thickness, with the potential shape of the Child law and the oscillating voltage. Voltages and density were held fixed while the frequency changed. The percentages refer to the end bands of each calculated range.

| Frequency (MHz) | Crossing time / period | Range width (eV) | Low band (%) | High band (%) |
|---:|---:|---:|---:|---:|
| 0.4 | 0.009 | 80.0 | 14.4 | 14.4 |
| 13.56 | 0.28 | 72.9 | 10.6 | 15.3 |
| 60 | 1.2 | 27.1 | 20.5 | 11.1 |

At 400 kHz the fast-crossing assumption is good: solving the ion motion and the potential together, with Boltzmann electrons, shifts each end fraction by only about 0.3 percentage points. At the two higher frequencies this model gives a narrower range and unequal end bands. These two rows describe the fixed-thickness model only and should not be read as predictions for a real sheath, whose thickness changes during the cycle. At 13.56 MHz an edge that followed the voltage by the quasi-static Child law would have to move at 2.8 times the Bohm speed. If the ion motion and the potential are solved together, with Boltzmann electrons, the width at 13.56 MHz becomes about 60 eV and the low and high bands hold about 9 and 20 percent. At 60 MHz the width becomes about 17 eV and the bands hold about 14 and 15 percent, close to the arcsine value. The strong low band in the last row of the table belongs to the chosen thickness: with 165 µm instead of 134 µm, the same fixed-thickness model gives about 13 percent in each band.

**Moving sheath edge.** The sheath thickness really follows the voltage. In the quasi-static Child law, the edge at 400 kHz moves at up to 8 percent of the Bohm speed. This changes the rate at which ions enter the sheath. The number of ions stored in the sheath changes too. If the edge position and the stored number depend only on the instantaneous voltage, their rates of change are proportional to $dV/dt$, and the added arrival rate has the form $g(V)\,dV/dt$. Its contribution to any energy band is the integral of $g(V)\,dV$ over the times spent in that band. The rising passage gives $+\int g\,dV$ and the falling passage gives $-\int g\,dV$, so the sum over a cycle is zero. The arrival rate is not steady, but the band fractions are unchanged in this quasi-static model.

**Energy blur.** Suppose the energies are smeared by a Gaussian of standard deviation 1 eV, an assumed value. The infinite lower peak becomes a finite one of height 0.037 eV$^{-1}$ near 20.8 eV. The fraction of all ions below 24 eV hardly changes, from 14.4 to 14.2 percent. However, 2.9 percent of the ions now lie below 20 eV, so the fixed window from 20 to 24 eV holds only $14.2-2.9=11.3$ percent. A comparison with a measured distribution must therefore say whether the tail beyond the ideal limit is counted.

**Distorted voltage.** Add a second harmonic of relative size $h=0.10$, in one chosen phase:

$$E=E_0+A(\sin\phi+h\cos2\phi).$$

The derivative is $A\cos\phi\,(1-4h\sin\phi)$. For $h<1/4$ the bracket stays positive, and the turning points remain at $\phi=\pm\pi/2$. The energies there are $E_0+A(1-h)=96$ eV and $E_0-A(1+h)=16$ eV, so the width is still 80 eV. The second derivative has magnitude $A(1-4h)=0.6A$ at the top and $A(1+4h)=1.4A$ at the bottom.

A flatter turning point holds the energy in the band for longer. If the curvature is $cA$, the condition $cA\delta^2/2\le2xA$ gives $|\delta|\le2\sqrt{x/c}$, so the fraction scales as $1/\sqrt c$ at leading order. This predicts $14.36/\sqrt{0.6}=18.5$ percent at the top and $14.36/\sqrt{1.4}=12.1$ percent at the bottom. The full count gives 18.2 and 12.2 percent. This distortion of the waveform thus changes the end fractions by about 2 and 4 percentage points, although the width of the range stays the same.

**Collisions.** For argon at 10 mTorr and 400 K, with an assumed cross section of $5\times10^{-15}$ cm$^2$, the mean free path is 8.3 mm. The collision probability over the sheath thickness at the mean voltage is about $0.134/8.28=0.016$. For the thicker sheath of 184 to 238 µm found with electrons included, it is 2 to 3 percent. Even if every such ion changed band, a band fraction could move by no more than about 3 percentage points. Collisions before the sheath are not included in this bound; they can lower an ion's final energy by at most the energy gained there. This is 1.5 eV in the collisionless model used here, and more if collisions or ionization raise the potential drop before the sheath. Such a loss is not small beside the 4 eV width of an end band.

**Electron current.** An isolated surface settles at the drop $V_f$ where electron and ion currents balance. For Maxwellian electrons of mass $m$ and bulk density $n_0$, the electron flux is $n_0\sqrt{k_BT_e/2\pi m}\,e^{-eV/k_BT_e}$. The ion flux is $n_0e^{-1/2}u_B$, because the density falls by the factor $e^{-1/2}$ before the sheath edge. Equating them gives

$$V_f=\frac{k_BT_e}{e}\left[\frac12+\frac12\ln\frac{M}{2\pi m}\right]=16.2\ \text{V}.$$

At the lowest drop, 20 V, the electron current is $e^{-(20-16.23)/3}=0.28$ of the ion current. The film therefore collects net positive current throughout the cycle, and a dc supply must carry it away. With a blocking capacitor in place of that supply, the chosen mean of 60 V could not be maintained.

### The model and a real deposition chamber

The example resembles ionized sputter deposition of copper. Its density, electron temperature and gas pressure are rough assumed values. The 400 kHz bias was chosen to make the crossing fast; at 13.56 MHz the fixed-thickness estimate gives 10.6 and 15.3 percent instead of two equal fractions. A real plasma also contains argon ions. If the total ion density at the sheath edge and the electron temperature stay the same, and each species enters at its own Bohm speed, the ion mass cancels and the sheath thickness does not change. A higher total density would make the sheath thinner. In the fast-crossing limit the energy of a singly charged ion does not depend on its mass, so the 14.4 percent would apply to each such species separately. The result also relies on a sinusoidal sheath voltage: at 400 kHz the 10 percent harmonic considered here moves the two fractions to about 12 and 18 percent. The numerical output below gives the values for the ideal and fixed-thickness models in more detail.

## Numbers as computed

```
Mean voltage drop: 60.0 V
Voltage amplitude: 40.0 V
Energy range: 20.0 to 100.0 eV
Range width: 80.0 eV
End-band width: 4.0 eV
Low band upper limit: 24.0 eV
High band lower limit: 96.0 eV
sqrt(0.05): 0.223607
arcsin(sqrt(0.05)): 0.225513 rad
End fraction, formula: 14.3566 %
Low fraction, phase count: 14.3566 %
High fraction, phase count: 14.3566 %
Low fraction, quadrature: 14.3566 %
High fraction, quadrature: 14.3566 %
Both end bands: 28.713 %
Middle 90% of range: 71.287 %
Central 5% of range: 3.184 %
End / flat distribution: 2.871
End / central band: 4.508
Square-root edge estimate: 14.235 %
Lowest 0.1% of range: 2.014 %
Lowest 0.4% of range: 4.029 %
Electron temperature: 3.0 eV
Sheath-edge density: 5.0e+11 cm^-3
Sheath thickness: 134.0 um
Frequency: 0.40 MHz
  mean transit: 21.51 ns
  transit / period: 0.0086
  energy width: 79.99 eV
  low, high 5%: 14.35, 14.36 %
Frequency: 13.56 MHz
  mean transit: 21.01 ns
  transit / period: 0.2849
  energy width: 72.89 eV
  low, high 5%: 10.61, 15.26 %
Frequency: 60.00 MHz
  mean transit: 20.10 ns
  transit / period: 1.2059
  energy width: 27.14 eV
  low, high 5%: 20.47, 11.06 %
Peak edge speed / Bohm: 0.0822
Low band, moving edge: 14.3566 %
Gaussian blur: 1.0 eV
Blurred, below low limit: 14.240 %
Blurred, below old minimum: 2.932 %
Blurred peak: 0.0365 eV^-1
Blurred peak energy: 20.75 eV
Second harmonic: 10.0 % of amplitude
Distorted low 5%: 12.17 %
Distorted high 5%: 18.16 %
Gas: 10.0 mTorr, 400 K
Assumed cross section: 5.0e-15 cm^2
Mean free path: 8.28 mm
Collision probability: 1.60 %
Floating voltage drop: 16.23 V
Peak electron / ion current: 0.285
```
